# Adaptive Gaussian widths for electron–phonon integrals, and where they fail: verification in Python

```python
"""Adaptive Gaussian widths for energy-conserving deltas in zone integrals.

Result under test: on a grid of step h, replacing delta(F-E) by a normalized
Gaussian of width sigma = alpha*h*|grad F| damps grid harmonic n by
exp(-2 pi^2 alpha^2 |n|^2) where F is locally linear, and fails within an
energy of order c*h^2 of a critical point of F (c = curvature there).
A curvature term in sigma^2 caps the spike where the curvature is nonzero,
but leaves the false tail beyond a band edge.

Symbols: kappa = wavevector times lattice constant; n_grid = points per axis;
h = 2 pi/n_grid; offset = grid shift in steps; x = (E-edge)/(c h^2).
The band is -2 t sum_i cos(kappa_i).  Tests use t = 1, hence c = 2, and
energies called 'height' are measured from the band minimum.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.special import ellipk, erf, k0

PI = np.pi


def band_arrays(n_grid, offset, refine=1):
    """Height above minimum, squared gradient, sum of squared curvatures."""
    points = n_grid * refine
    height, grad2, curv2 = 0.0, 0.0, 0.0
    for shift in offset:
        kappa = 2 * PI * (np.arange(points) - points // 2 + shift) / points
        height = np.add.outer(height, 4 * np.sin(kappa / 2) ** 2)
        grad2 = np.add.outer(grad2, 4 * np.sin(kappa) ** 2)
        curv2 = np.add.outer(curv2, 4 * np.cos(kappa) ** 2)
    return height, grad2, curv2


def grid_sum(n_grid, offset, energy, alpha=1.0, refine=1, curvature=False):
    """Grid estimate of the density of states; refine > 1 averages offsets.

    Points of exactly zero width are dropped."""
    h = 2 * PI / n_grid
    height, grad2, curv2 = band_arrays(n_grid, offset, refine)
    variance = alpha**2 * h**2 * grad2
    if curvature:
        variance = variance + alpha**2 * h**4 * curv2 / 60
    keep = variance > 0
    var = variance[keep]
    gauss = np.exp(-(height[keep] - energy) ** 2 / (2 * var))
    return np.sum(gauss / np.sqrt(2 * PI * var)) / height.size


def exact_dos(height):
    """Square-lattice density of states per site and spin, t = 1."""
    return ellipk(1 - ((height - 4) / 4) ** 2) / (2 * PI**2)


# Reference density of states against direct integration over one wavevector
direct = quad(lambda k: 1 / np.sqrt(4 - (-2 + 2 * np.cos(k)) ** 2),
              0, PI / 2)[0] / PI**2
assert abs(direct / exact_dos(2.0) - 1) < 1e-6
edge_dos = 1 / (4 * PI)
assert abs(exact_dos(1e-9) / edge_dos - 1) < 1e-8

# Gradients of the transition energies against finite differences
def band(k):
    return -2 * np.sum(np.cos(k))

def velocity(k):
    return 2 * np.sin(k)

def phonon(q):
    return 0.1 * np.sqrt(np.sum(np.sin(q / 2) ** 2))

k_test, q_test, step = np.array([0.4, -0.9]), np.array([1.1, 0.6]), 1e-5
phonon_velocity = 0.01 * np.sin(q_test) / (4 * phonon(q_test))
for axis in range(2):
    d = step * np.eye(2)[axis]
    fixed_q = (band(k_test + d + q_test) - band(k_test + d)
               - band(k_test - d + q_test) + band(k_test - d)) / (2 * step)
    assert abs(fixed_q - (velocity(k_test + q_test)
                          - velocity(k_test))[axis]) < 1e-7
    fixed_k = (band(k_test + q_test + d) + phonon(q_test + d)
               - band(k_test + q_test - d) - phonon(q_test - d)) / (2 * step)
    assert abs(fixed_k - (velocity(k_test + q_test)
                          + phonon_velocity)[axis]) < 1e-7

# One-dimensional ripple of a linear transition energy
v, h1, alpha1, e1 = 0.7, 0.1, 0.35, 0.123
sigma1 = alpha1 * v * h1
line = h1 * np.arange(-300, 301)
summed = h1 * np.sum(np.exp(-(v * line - e1) ** 2 / (2 * sigma1**2))
                     / (np.sqrt(2 * PI) * sigma1))
orders = np.arange(1, 8)
ripple = (1 + 2 * np.sum(np.exp(-2 * PI**2 * orders**2 * alpha1**2)
                         * np.cos(2 * PI * orders * e1 / (v * h1)))) / v
assert abs(summed - ripple) < 1e-11

# Damping of grid harmonics in two dimensions, rms over eight phases
def harmonic_rms(order, alpha, n_grid=128, refine=6):
    h, points = 2 * PI / n_grid, n_grid * refine
    height, grad2, _ = band_arrays(n_grid, (0.5, 0.5), refine)
    kappa = 2 * PI * (np.arange(points) - points // 2 + 0.5) / points
    wave = np.cos(n_grid * np.add.outer(order[0] * kappa, order[1] * kappa))
    var = alpha**2 * h**2 * grad2
    values = []
    for j in range(8):
        if order == (1, 0):
            energy = 2 - 2 * np.cos(PI / 2 + j * h / 16)
        else:
            energy = 4 - 4 * np.cos(PI / 3 + j * h / 32)
        gauss = np.exp(-(height - energy) ** 2 / (2 * var))
        values.append(np.mean(gauss * wave / np.sqrt(2 * PI * var)))
    return np.sqrt(np.mean(np.square(values)))

damping = {}
for order in ((1, 0), (1, 1)):
    measured = harmonic_rms(order, 0.3) / harmonic_rms(order, 0.2)
    norm2 = order[0] ** 2 + order[1] ** 2
    predicted = np.exp(-2 * PI**2 * norm2 * (0.3**2 - 0.2**2))
    assert abs(measured / predicted - 1) < 0.05  # stationary phase, finite h
    damping[order] = (measured, predicted)

# Broadening bias at a regular energy
def predicted_bias(n_grid, height):
    slope = (exact_dos(height + 1e-3) - exact_dos(height - 1e-3)) / 2e-3
    return -0.5 * (2 * PI / n_grid) ** 2 * (exact_dos(height)
                                            + (height - 4) * slope)

regular = {n: grid_sum(n, (0.3, 0.2), 2.0) / exact_dos(2.0) - 1
           for n in (50, 100, 200)}
bias_100 = predicted_bias(100, 2.0) / exact_dos(2.0)
assert abs(regular[100] / bias_100 - 1) < 0.05
assert abs(regular[100] / regular[200] - 4) < 0.2

# Offset average near the edge: exact above, exponential tail below
h100 = 2 * PI / 100
above = grid_sum(100, (0.5, 0.5), 0.5 * 2 * h100**2, refine=12) / edge_dos
below = grid_sum(100, (0.5, 0.5), -0.5 * 2 * h100**2, refine=12) / edge_dos
assert abs(above - 1) < 0.015
assert abs(below / np.exp(-0.5) - 1) < 0.015
below_narrow = grid_sum(100, (0.5, 0.5), -0.5 * 2 * h100**2,
                        alpha=0.7, refine=12) / edge_dos
assert abs(below_narrow / np.exp(-0.5 / 0.49) - 1) < 0.03

# Diagonal second moment over offsets, logarithmic at the edge
for x, alpha in ((0.01, 0.7), (0.3, 1.0), (-0.05, 1.0)):
    moment = quad(lambda y: np.exp(-(x * np.exp(-y) - np.exp(y) / 2) ** 2
                                   / alpha**2), -12, 5, limit=300)[0] / alpha**2
    closed = np.exp(x / alpha**2) * k0(abs(x) / alpha**2) / alpha**2
    assert abs(moment / closed - 1) < 1e-6

# Spike from a grid point close to the extremum; no cure by refinement
shift = 0.01
distance = np.sqrt(2) * shift
spike = {}
for n in (50, 100, 200, 400):
    spike_energy = (2 * PI / n) ** 2 * distance**2
    spike[n] = grid_sum(n, (shift, shift), spike_energy) / edge_dos
assert abs(spike[400] / spike[100] - 1) < 0.01 and spike[400] > 2
energy_400 = (2 * PI / 400) ** 2 * distance**2
dropped = grid_sum(400, (0.0, 0.0), energy_400) / edge_dos
single = 1 / ((2 * PI) ** 1.5 * distance)
assert abs((spike[400] - dropped) / single - 1) < 0.01
assert dropped < 0.9

# Edge scaling h^(d-2) in one and three dimensions
scaling = {}
for dim in (1, 3):
    pair = [grid_sum(n, (0.2,) * dim, (2 * PI / n) ** 2 * dim * 0.04)
            for n in (80, 160)]
    scaling[dim] = pair[1] / pair[0]
    assert abs(scaling[dim] / 2.0 ** (2 - dim) - 1) < 0.03

# Far above the edge the cumulative count shows only a small smooth bias,
# although a grid point lies close to the minimum. Near the edge the false
# tail makes the count too large, by a fraction of about alpha^2/x on average.
h128 = 2 * PI / 128
height, grad2, _ = band_arrays(128, (0.001, 0.001))
count = np.mean(0.5 * (1 + erf((1.0 - height) / (h128 * np.sqrt(2 * grad2)))))
exact_count = quad(exact_dos, 0, 1.0)[0]
count_bias = 0.5 * h128**2 * 3 * exact_dos(1.0)
assert abs((count - exact_count) / count_bias - 1) < 0.05

# Variance of a quadratic transition energy over one grid cell
X, Y, H, wx, wy, mxx, myy, mxy = sp.symbols('X Y H wx wy mxx myy mxy')
quadratic = wx * X + wy * Y + mxx * X**2 / 2 + myy * Y**2 / 2 + mxy * X * Y

def cell_mean(expr):
    inner = sp.integrate(sp.expand(expr), (X, -H / 2, H / 2))
    return sp.expand(sp.integrate(sp.expand(inner), (Y, -H / 2, H / 2)) / H**2)

cell_variance = cell_mean(quadratic**2) - cell_mean(quadratic) ** 2
claimed = (H**2 * (wx**2 + wy**2)
           + H**4 * ((mxx**2 + myy**2) / 60 + mxy**2 / 12)) / 12
assert sp.expand(cell_variance - claimed) == 0

# The curvature term caps the spike and is O(h^4) at regular energies
capped = grid_sum(400, (shift, shift), energy_400, curvature=True) / edge_dos
capped_zero = grid_sum(400, (0.0, 0.0), energy_400, curvature=True) / edge_dos
assert abs(capped - 1) < 0.3 and abs(capped_zero - 1) < 0.3
change = [grid_sum(n, (0.3, 0.2), 2.0, curvature=True)
          - grid_sum(n, (0.3, 0.2), 2.0) for n in (96, 192)]
assert abs(change[0] / change[1] - 16) < 2

# Phonon linewidth: widths from the velocity difference or one velocity
q = PI / 2
t_eff = 2 * np.sin(q / 2)

def joint_density(omega, offset, centre, use_difference, n_grid=128):
    h = 2 * PI / n_grid
    base = h * (np.arange(n_grid) - n_grid // 2) + centre
    kx, ky = np.meshgrid(base + h * offset[0], base + h * offset[1],
                         indexing='ij')
    transfer = 2 * (np.cos(kx) + np.cos(ky) - np.cos(kx + q) - np.cos(ky + q))
    gx, gy = 2 * np.sin(kx), 2 * np.sin(ky)
    if use_difference:
        gx, gy = 2 * np.sin(kx + q) - gx, 2 * np.sin(ky + q) - gy
    sigma = h * np.hypot(gx, gy)
    return np.mean(np.exp(-((transfer - omega) / sigma) ** 2 / 2)
                   / (np.sqrt(2 * PI) * sigma))

omega_min = 4 * (1 - np.cos(q))  # transfer energy when k is the band minimum
joint_exact = ellipk(1 - (omega_min / (4 * t_eff)) ** 2) / (2 * PI**2 * t_eff)
right = joint_density(omega_min, (shift, -shift), 0.0, True) / joint_exact
wrong = joint_density(omega_min, (shift, -shift), 0.0, False) / joint_exact
assert abs(right - 1) < 0.01 and abs(wrong - 1) > 0.5
critical = PI / 2 - q / 2
omega_top = 4 * t_eff - t_eff * h128**2 * distance**2
joint_spike = (joint_density(omega_top, (shift, shift), critical, True)
               * 4 * PI * t_eff)
assert abs(joint_spike / spike[100] - 1) < 0.02

# Worked example: phonon emission in a square-lattice band
hopping, phonon_energy, coupling = 0.02, 0.004, 0.002
to_mev = 1000 * physical_constants['Hartree energy in eV'][0]
prefactor = 2 * PI * coupling**2 / hopping
rate_mid, rate_edge = prefactor * exact_dos(2.0), prefactor * edge_dos
excess = 1e-4
grids = (25, 50, 100, 200, 400)
offsets = (np.arange(10) + 0.5) / 20
scatter = {}
for use_curvature in (False, True):
    for n in grids:
        errors = [grid_sum(n, (a, b), excess / hopping,
                           curvature=use_curvature)
                  / exact_dos(excess / hopping) - 1
                  for a in offsets for b in offsets if a <= b]
        weights = [1 if a == b else 2 for a in offsets for b in offsets
                   if a <= b]
        scatter[use_curvature, n] = np.sqrt(
            np.average(np.square(errors), weights=weights))
plain = [scatter[False, n] for n in grids]
assert all(a > b for a, b in zip(plain, plain[1:]))
assert plain[0] > 0.05 and plain[-1] < 0.1 * plain[0]

print(f"hopping t = {hopping} hartree")
print(f"phonon energy = {phonon_energy} hartree")
print(f"coupling g = {coupling} hartree")
print(f"band minimum = {-4 * hopping:.3f} hartree")
print(f"emission threshold, initial energy = "
      f"{-4 * hopping + phonon_energy:.3f} hartree")
print(f"in-band initial energy = {-2 * hopping + phonon_energy:.3f} hartree")
print(f"in-band exact rate = {rate_mid:.4e} hartree = "
      f"{rate_mid * to_mev:.3f} meV")
print(f"rate just above threshold = {rate_edge:.4e} hartree = "
      f"{rate_edge * to_mev:.3f} meV")
for a in (0.3, 0.5, 1.0):
    print(f"first-harmonic damping, linear F, alpha={a}: {np.exp(-2*PI**2*a*a):.2e}")
for order, (measured, predicted) in damping.items():
    print(f"harmonic {order}, ratio alpha 0.3 to 0.2: "
          f"grid {measured:.4f}, formula {predicted:.4f}")
print("All results below use alpha = 1 unless stated")
for n, error in regular.items():
    print(f"in-band relative error, N={n}: {100 * error:.4f} percent")
print(f"in-band bias formula, N=100: {100 * bias_100:.4f} percent")
print(f"curvature energy c h^2, N=100: {2*hopping*h100**2:.3e} hartree")
print(f"offset-averaged rate/edge rate, x=+0.5: {above:.4f}")
print(f"offset-averaged rate/edge rate, x=-0.5: {below:.4f}, "
      f"formula {np.exp(-0.5):.4f}")
print(f"same, x=-0.5, alpha=0.7: {below_narrow:.4f}, "
      f"formula {np.exp(-0.5 / 0.49):.4f}")
print(f"near-extremum point: offset ({shift},{shift}), "
      f"distance {distance:.5f} steps")
for n, ratio in spike.items():
    print(f"spike rate/edge rate, N={n}: {ratio:.3f}")
print(f"single-point part by formula: {single:.3f}")
print(f"spiked rate, N=400: {spike[400] * rate_edge:.3e} hartree")
print(f"zero-width point dropped, rate/edge rate: {dropped:.3f}")
print(f"with curvature term, same offset: {capped:.3f}")
print(f"with curvature term, zero offset: {capped_zero:.3f}")
print(f"edge sum ratio N=160 to N=80: 1D {scaling[1]:.3f}, 3D {scaling[3]:.3f}")
print(f"states below height t, N=128: grid {count:.6f}, "
      f"exact {exact_count:.6f}")
print(f"curvature-term change, N=96 over N=192: {change[0]/change[1]:.2f}")
print(f"final energy above minimum for the scatter: {excess} hartree")
for n in grids:
    x_value = excess / (2 * hopping * (2 * PI / n) ** 2)
    print(f"N={n}, x={x_value:.3f}: rms error {100*scatter[False, n]:.3f}, "
          f"with curvature {100*scatter[True, n]:.3f} percent")
print(f"phonon case q=(pi/2,pi/2): transfer at band minimum {omega_min:.3f} t")
print(f"joint density/exact, velocity difference: {right:.4f}")
print(f"joint density/exact, one velocity only, grid point near band minimum: {wrong:.3f}")
print(f"critical wavevector component = {critical / PI:.3f} pi")
print(f"joint density/edge value at critical point: {joint_spike:.3f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
hopping t = 0.02 hartree
phonon energy = 0.004 hartree
coupling g = 0.002 hartree
band minimum = -0.080 hartree
emission threshold, initial energy = -0.076 hartree
in-band initial energy = -0.036 hartree
in-band exact rate = 1.3729e-04 hartree = 3.736 meV
rate just above threshold = 1.0000e-04 hartree = 2.721 meV
first-harmonic damping, linear F, alpha=0.3: 1.69e-01
first-harmonic damping, linear F, alpha=0.5: 7.19e-03
first-harmonic damping, linear F, alpha=1.0: 2.68e-09
harmonic (1, 0), ratio alpha 0.3 to 0.2: grid 0.3726, formula 0.3727
harmonic (1, 1), ratio alpha 0.3 to 0.2: grid 0.1390, formula 0.1389
All results below use alpha = 1 unless stated
in-band relative error, N=50: -0.4450 percent
in-band relative error, N=100: -0.1143 percent
in-band relative error, N=200: -0.0288 percent
in-band bias formula, N=100: -0.1154 percent
curvature energy c h^2, N=100: 1.579e-04 hartree
offset-averaged rate/edge rate, x=+0.5: 0.9995
offset-averaged rate/edge rate, x=-0.5: 0.6051, formula 0.6065
same, x=-0.5, alpha=0.7: 0.3596, formula 0.3604
near-extremum point: offset (0.01,0.01), distance 0.01414 steps
spike rate/edge rate, N=50: 5.240
spike rate/edge rate, N=100: 5.243
spike rate/edge rate, N=200: 5.244
spike rate/edge rate, N=400: 5.244
single-point part by formula: 4.490
spiked rate, N=400: 5.244e-04 hartree
zero-width point dropped, rate/edge rate: 0.754
with curvature term, same offset: 1.098
with curvature term, zero offset: 1.099
edge sum ratio N=160 to N=80: 1D 2.000, 3D 0.502
states below height t, N=128: grid 0.085479, exact 0.085149
curvature-term change, N=96 over N=192: 15.89
final energy above minimum for the scatter: 0.0001 hartree
N=25, x=0.040: rms error 13.124, with curvature 7.730 percent
N=50, x=0.158: rms error 3.941, with curvature 3.375 percent
N=100, x=0.633: rms error 3.144, with curvature 2.669 percent
N=200, x=2.533: rms error 0.116, with curvature 0.094 percent
N=400, x=10.132: rms error 0.008, with curvature 0.008 percent
phonon case q=(pi/2,pi/2): transfer at band minimum 4.000 t
joint density/exact, velocity difference: 0.9993
joint density/exact, one velocity only, grid point near band minimum: 6.424
critical wavevector component = 0.250 pi
joint density/edge value at critical point: 5.243
ALL CHECKS PASSED
```
